# WKB Action of an Image-Rounded Barrier by Sine-Mapped Gauss-Legendre Quadrature: a numerical check

```python
"""WKB action of an image-rounded barrier by a sine substitution.

Result under test (atomic units): for the barrier above the electron energy
    V(x) - E = W - F x - 1/(4 eps x),   zero at x = a and x = b,
with c = (a+b)/2, h = (b-a)/2 and x = c + h sin(theta),
    S = int_a^b sqrt(2 m (V-E)) dx
      = sqrt(2 m F) h^2 int cos(theta)^2 / sqrt(c + h sin(theta)) dtheta,
theta from -pi/2 to pi/2. Gauss-Legendre then converges geometrically,
while the same rule applied in x has an error falling as n^-3.
W: barrier height above the electron energy; F: force on the electron;
eps: permittivity in the image term; m: tunnelling mass; n: number of nodes.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq
from scipy.special import digamma, i0e, k0e

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR = BOHR_M * 1e10                                # angstrom
FIELD = HARTREE / (BOHR_M * 100) / 1e6              # MV/cm per atomic unit
CURRENT = (const.physical_constants["atomic unit of current"][0]
           / BOHR_M**2 * 1e-4)                      # A/cm2 per atomic unit
KB = const.k / const.e / HARTREE                    # hartree per kelvin

# Rough typical values for a metal on carbon-doped silica
PHI_EV, FIELD_MV, EPS, EPS_STATIC, MASS = 3.0, 5.0, 2.1, 2.7, 0.5
FILM_A, BREAKDOWN_MV, FLOOR_EV, TRAPS_CM2 = 200.0, 7.0, 7.0, 1e12
PHI, F0, FILM = PHI_EV / HARTREE, FIELD_MV / FIELD, FILM_A / BOHR


@lru_cache(maxsize=None)
def gauss(n):
    return np.polynomial.legendre.leggauss(n)


def turning_points(W, F, eps=EPS):
    b = (W + np.sqrt(W**2 - F / eps)) / (2 * F)
    return 1 / (4 * eps * F * b), b


def excess(x, W, F, eps=EPS):
    return W - F * x - 1 / (4 * eps * x)


def sine_action(W, F, n=80, eps=EPS, m=MASS):
    t, w = gauss(n)
    theta = np.pi * t / 2
    a, b = turning_points(np.asarray(W, float), F, eps)
    c, h = (a + b) / 2, (b - a) / 2
    x = c[..., None] + h[..., None] * np.sin(theta)
    total = np.sum(w * np.cos(theta)**2 / np.sqrt(x), axis=-1)
    return np.sqrt(2 * m * F) * h**2 * np.pi / 2 * total


def plain_action(W, F, n):
    t, w = gauss(n)
    a, b = turning_points(W, F)
    x = (a + b) / 2 + (b - a) / 2 * t
    return (b - a) / 2 * np.sum(w * np.sqrt(2 * MASS * excess(x, W, F)))


def action_slope(W, F, n=80):
    t, w = gauss(n)
    a, b = turning_points(W, F)
    x = (a + b) / 2 + (b - a) / 2 * np.sin(np.pi * t / 2)
    return np.sqrt(MASS / (2 * F)) * np.pi / 2 * np.sum(w * np.sqrt(x))


def reference_action(W, F):
    """High-precision quadrature of the definition, in x."""
    mp.mp.dps = 30
    Wm, Fm, em = mp.mpf(float(W)), mp.mpf(float(F)), mp.mpf(EPS)
    roots = mp.polyroots([Fm, -Wm, 1 / (4 * em)], maxsteps=200, extraprec=60)
    a, b = sorted(mp.re(r) for r in roots)

    def momentum(x):
        return mp.sqrt(max(mp.mpf(0),
                           2 * MASS * (Wm - Fm * x - 1 / (4 * em * x))))
    return float(mp.quad(momentum, [a, 2 * a, (a + b) / 2, b]))


# --- turning points and action against the definition
a0, b0 = turning_points(PHI, F0)
c0, h0 = (a0 + b0) / 2, (b0 - a0) / 2
assert abs(brentq(excess, a0 / 3, c0, args=(PHI, F0)) / a0 - 1) < 1e-9
assert abs(brentq(excess, c0, 2 * b0, args=(PHI, F0)) / b0 - 1) < 1e-9
assert b0 < FILM
S_ref = reference_action(PHI, F0)
S0 = float(sine_action(PHI, F0))
assert abs(S0 / S_ref - 1) < 1e-12
for scale in (0.4, 1.6):
    assert abs(sine_action(PHI, scale * F0, 120)
               / reference_action(PHI, scale * F0) - 1) < 1e-11

# --- limits: no image, and energy just below the barrier top
S_triangle = 2 / 3 * np.sqrt(2 * MASS) * PHI**1.5 / F0
assert abs(sine_action(PHI, F0, 400, eps=1e5) / S_triangle - 1) < 1e-5
W_top = 1.001 * np.sqrt(F0 / EPS)
at, bt = turning_points(W_top, F0)
S_top = (np.pi * np.sqrt(2 * MASS * F0) * ((bt - at) / 2)**2
         / (2 * np.sqrt((at + bt) / 2)))
assert abs(reference_action(W_top, F0) / S_top - 1) < 1e-3

# --- slope of the action against finite differences
step = 1e-4 * PHI
slope_fd = (sine_action(PHI + step, F0) - sine_action(PHI - step, F0)) / (2 * step)
slope = action_slope(PHI, F0)
assert abs(slope / slope_fd - 1) < 1e-6

# --- plain rule: size and power of the endpoint error
J_end = quad(lambda s: s**2 * k0e(s) / i0e(s) * np.exp(-2 * s), 0, 40)[0]


def predicted_plain_error(n):
    return (np.sqrt(2 * MASS * F0) * h0**2 * 2 / np.pi * J_end
            * (a0**-0.5 + b0**-0.5) / (n + 0.5)**3)


plain_ratio = {n: (plain_action(PHI, F0, n) - S_ref) / predicted_plain_error(n)
               for n in (100, 200)}
assert abs(plain_ratio[200] - 1) < 0.01


# --- sine rule: rate, amplitude and phase of the geometric error
def predicted_sine_error(W, F, n):
    a, b = turning_points(W, F)
    c, h = (a + b) / 2, (b - a) / 2
    y = np.arccosh(c / h)
    u = np.arccosh(complex(-1, 2 * y / np.pi))
    B = -np.sinh(y)**2 / np.sqrt(h * np.sinh(y) * np.pi / 2)
    z = (2 * B * np.exp(0.25j * np.pi) * np.sqrt(np.sinh(u))
         * np.sqrt(np.pi / (2 * n + 1)) * np.exp(-(2 * n + 1) * u))
    scale = np.sqrt(2 * MASS * F) * h**2 * np.pi / 2
    return scale * 2 * z.real, scale * 2 * abs(z), u


# The law is the leading term in 1/n, so the allowed misfit shrinks as 1/n.
for F in (F0, F0 / 4):
    exact = reference_action(PHI, F)
    for n in range(16, 33, 4):
        value, envelope, u = predicted_sine_error(PHI, F, n)
        misfit = abs(exact - sine_action(PHI, F, n) - value) / envelope
        assert misfit < 3 / ((2 * n + 1) * abs(u - 1j * np.pi)), (F, n, misfit)
rate = predicted_sine_error(PHI, F0, 20)[2].real
rate_small = 2 * (a0 / b0)**0.25 / np.sqrt(np.pi)
F_weak = F0 / 1000
aw, bw = turning_points(PHI, F_weak)
assert abs(predicted_sine_error(PHI, F_weak, 20)[2].real
           / (2 * (aw / bw)**0.25 / np.sqrt(np.pi)) - 1) < 0.02


def nodes_needed(rule, tol):
    bad = [n for n in range(2, 200) if abs(rule(PHI, F0, n) / S_ref - 1) > tol]
    return bad[-1] + 1


need_plain = nodes_needed(plain_action, 1e-6)
need_sine = nodes_needed(sine_action, 1e-6)
assert need_sine < need_plain < 199

# --- supply of electrons: flux summed in momentum space against energy form
flux_k = dblquad(lambda q, k: k * 2 * np.pi * q
                 / (1 + np.exp((k * k + q * q) / 2 - 2)), 0, 10, 0, 10)[0]
flux_k *= 2 / (2 * np.pi)**3
flux_E = quad(lambda E: np.log1p(np.exp(2 - E)), 0, 50)[0] / (2 * np.pi**2)
assert abs(flux_k / flux_E - 1) < 1e-6

top = PHI - np.sqrt(F0 / EPS)


def tunnel_current(T):
    edges = [-1.2 / HARTREE, -0.3 / HARTREE, 0.0, 0.3 / HARTREE,
             1.0 / HARTREE, top * (1 - 1e-9)]
    t, w = gauss(40)
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        E = (lo + hi) / 2 + (hi - lo) / 2 * t
        supply = (KB * T * np.logaddexp(0, -E / (KB * T)) if T > 0
                  else np.maximum(-E, 0))
        D = np.exp(-2 * sine_action(PHI - E, F0))
        total += (hi - lo) / 2 * np.sum(w * D * supply)
    return total / (2 * np.pi**2) * CURRENT


J0, J300, J378 = (tunnel_current(T) for T in (0, 300, 378))
J_thermionic = (KB * 378)**2 / (2 * np.pi**2) * np.exp(-top / (KB * 378)) * CURRENT
assert J0 < J300 < J378 and J_thermionic < J378


# --- second electrode: image series in closed form, then the same substitution
def two_plate_image(x):
    return (2 * np.euler_gamma + digamma(x / FILM)
            + digamma(1 - x / FILM)) / (4 * EPS * FILM)


k = np.arange(1, 200001)
for x in (0.1 * FILM, 0.4 * FILM):
    like = 2 * np.sum(1 / (2 * k * FILM))
    unlike = (1 / (2 * x) + np.sum(1 / (2 * k * FILM - 2 * x))
              + np.sum(1 / (2 * k * FILM + 2 * x)))
    assert abs((like - unlike) / (2 * EPS) / two_plate_image(x) - 1) < 1e-7


def two_plate_excess(x):
    return PHI - F0 * x + two_plate_image(x)


a2 = brentq(two_plate_excess, a0 / 3, c0, xtol=1e-13)
b2 = brentq(two_plate_excess, c0, 0.9 * FILM, xtol=1e-13)
t, w = gauss(80)
x2 = (a2 + b2) / 2 + (b2 - a2) / 2 * np.sin(np.pi * t / 2)
S_two = np.pi / 2 * (b2 - a2) / 2 * np.sum(
    w * np.cos(np.pi * t / 2)
    * np.sqrt(2 * MASS * np.maximum(two_plate_excess(x2), 0)))


def two_plate_momentum(x):
    return np.sqrt(2 * MASS * max(two_plate_excess(x), 0))


S_two_quad = sum(quad(two_plate_momentum, lo, hi, epsabs=0, epsrel=1e-9,
                      limit=200)[0] for lo, hi in ((a2, 4 * a2), (4 * a2, b2)))
assert abs(S_two / S_two_quad - 1) < 1e-7


# --- direct Schroedinger transmission at the Fermi level, one mass throughout
def transmission(F):
    floor = FLOOR_EV / HARTREE
    x_metal = turning_points(PHI + floor, F)[0]
    k_out = np.sqrt(-2 * MASS * excess(FILM, PHI, F))
    dk_out = MASS * (F - 1 / (4 * EPS * FILM**2)) / k_out
    start = [1 + 0j, 1j * k_out - dk_out / (2 * k_out)]
    sol = solve_ivp(lambda x, y: [y[1], 2 * MASS * excess(x, PHI, F) * y[0]],
                    (FILM, x_metal), start, method="DOP853",
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    k_in = np.sqrt(2 * MASS * floor)
    return k_out / (k_in * abs((psi + dpsi / (1j * k_in)) / 2)**2)


prefactor = transmission(F0) / np.exp(-2 * S0)
F_high = 7.0 / FIELD
prefactor_high = transmission(F_high) / np.exp(-2 * sine_action(PHI, F_high))
assert abs(np.log(prefactor)) < 2
assert abs(np.log(prefactor_high / prefactor)) < 0.3

# --- sizes of neglected effects, as factors on the transmission
D0 = np.exp(-2 * S0)


def factor(S):
    return float(np.exp(-2 * (S - S0)))


drop = TRAPS_CM2 * 1e4 * const.e / (2 * const.epsilon_0 * EPS_STATIC) / 1e8
near = quad(lambda x: np.sqrt(2 * MASS * max(excess(x, PHI, F0), 0)),
            a0, 3 / BOHR)[0] / S0

print(f"barrier height {PHI_EV:.1f} eV; field {FIELD_MV:.1f} MV/cm")
print(f"optical permittivity {EPS}; static {EPS_STATIC}; mass {MASS} m_e")
print(f"film thickness {FILM_A:.0f} angstrom = {FILM_A/10:.0f} nm")
print(f"field in atomic units {F0:.4e}")
print(f"image lowering of barrier top {np.sqrt(F0/EPS)*HARTREE:.4f} eV")
print(f"barrier top above Fermi level {top*HARTREE:.4f} eV")
print(f"inner turning point a {a0*BOHR:.4f} angstrom")
print(f"outer turning point b {b0*BOHR:.3f} angstrom = {b0*BOHR/10:.3f} nm")
print(f"midpoint c {c0*BOHR:.3f} angstrom; half-width h {h0*BOHR:.3f} angstrom")
print(f"action S, reference quadrature {S_ref:.10f} (units of hbar)")
print(f"action S, sine rule, 80 nodes {S0:.10f} (units of hbar)")
print(f"triangular action without image {S_triangle:.4f} (units of hbar)")
print(f"exponent 2S {2*S0:.4f}; transmission exp(-2S) {D0:.3e}")
print("relative error: nodes, plain rule in x, sine rule")
for n in (8, 16, 24, 32):
    print(f"  {n:3d}  {abs(plain_action(PHI,F0,n)/S_ref-1):.1e}"
          f"  {abs(sine_action(PHI,F0,n)/S_ref-1):.1e}")
print(f"nodes for relative error 1e-6: plain {need_plain}, sine {need_sine}")
print(f"endpoint constant J {J_end:.5f}")
for n in (100, 200):
    print(f"plain error / predicted n^-3 error, n={n}: {plain_ratio[n]:.4f}")
print(f"decay rate Re u0 {rate:.4f}; small a/b form {rate_small:.4f}")
print(f"error factor per added node exp(-2 Re u0) {np.exp(-2*rate):.3f}")
v24, e24, _ = predicted_sine_error(PHI, F0, 24)
print(f"sine error S-G at n=24: found {S_ref-sine_action(PHI,F0,24):.2e},"
      f" predicted {v24:.2e}")
print(f"  envelope of the predicted error at n=24: {e24:.2e}")
print(f"slope 2 dS/dW {2*slope/HARTREE:.3f} per eV")
print(f"2 kT dS/dW: {2*slope*KB*300:.3f} at 300 K, {2*slope*KB*378:.3f} at 378 K")
for f in (3.0, 5.0, 7.0):
    print(f"2S at {f:.0f} MV/cm: {2*sine_action(PHI, f/FIELD):.3f}")
print(f"tunnel current at 0 K {J0:.2e} A/cm2")
print(f"tunnel current at 300 K {J300:.2e} A/cm2, ratio {J300/J0:.2f}")
print(f"tunnel current at 378 K {J378:.2e} A/cm2, ratio {J378/J0:.2f}")
print(f"thermionic current at 378 K {J_thermionic:.1e} A/cm2")
print("factors on the transmission:")
print(f"  image rounding against triangle {1/factor(S_triangle):.2f}")
print(f"  second electrode image {factor(S_two):.3f}")
print(f"  static permittivity in image {factor(sine_action(PHI,F0,eps=EPS_STATIC)):.3f}")
print(f"  mass 0.4 m_e {factor(sine_action(PHI,F0,m=0.4)):.1f};"
      f" mass 0.6 m_e {factor(sine_action(PHI,F0,m=0.6)):.4f}")
print(f"  Schroedinger / exp(-2S) {prefactor:.3f} at 5 MV/cm,"
      f" {prefactor_high:.3f} at 7 MV/cm")
print(f"  metal floor used there {FLOOR_EV:.0f} eV below Fermi level")
print(f"trapped sheet {TRAPS_CM2:.0e} per cm2 at mid-film: field drop {drop:.3f} MV/cm")
print(f"  its factor {factor(sine_action(PHI,(FIELD_MV-drop)/FIELD)):.4f}")
print(f"hop to a trap at half the action: gain exp(S) {np.exp(S0):.1e}")
print(f"share of action within 3 angstrom of metal {100*near:.2f} percent")
print(f"rough breakdown field {BREAKDOWN_MV:.0f} MV/cm;"
      f" fraction used {FIELD_MV/BREAKDOWN_MV:.2f}")
print("no test failed")
```

Running it gives:

```
barrier height 3.0 eV; field 5.0 MV/cm
optical permittivity 2.1; static 2.7; mass 0.5 m_e
film thickness 200 angstrom = 20 nm
field in atomic units 9.7235e-04
image lowering of barrier top 0.5855 eV
barrier top above Fermi level 2.4145 eV
inner turning point a 0.5770 angstrom
outer turning point b 59.423 angstrom = 5.942 nm
midpoint c 30.000 angstrom; half-width h 29.423 angstrom
action S, reference quadrature 23.5846894163 (units of hbar)
action S, sine rule, 80 nodes 23.5846894163 (units of hbar)
triangular action without image 25.0983 (units of hbar)
exponent 2S 47.1694; transmission exp(-2S) 3.270e-21
relative error: nodes, plain rule in x, sine rule
    8  3.0e-03  4.6e-05
   16  4.7e-04  2.1e-07
   24  1.3e-04  1.0e-09
   32  5.4e-05  2.8e-12
nodes for relative error 1e-6: plain 121, sine 15
endpoint constant J 0.64689
plain error / predicted n^-3 error, n=100: 1.0038
plain error / predicted n^-3 error, n=200: 1.0009
decay rate Re u0 0.3584; small a/b form 0.3542
error factor per added node exp(-2 Re u0) 0.488
sine error S-G at n=24: found 2.41e-08, predicted 2.33e-08
  envelope of the predicted error at n=24: 2.44e-08
slope 2 dS/dW 25.367 per eV
2 kT dS/dW: 0.656 at 300 K, 0.826 at 378 K
2S at 3 MV/cm: 80.453
2S at 5 MV/cm: 47.169
2S at 7 MV/cm: 32.946
tunnel current at 0 K 8.07e-14 A/cm2
tunnel current at 300 K 1.88e-13 A/cm2, ratio 2.33
tunnel current at 378 K 3.75e-13 A/cm2, ratio 4.65
thermionic current at 378 K 1.1e-25 A/cm2
factors on the transmission:
  image rounding against triangle 20.64
  second electrode image 1.026
  static permittivity in image 0.547
  mass 0.4 m_e 145.4; mass 0.6 m_e 0.0111
  Schroedinger / exp(-2S) 1.212 at 5 MV/cm, 1.208 at 7 MV/cm
  metal floor used there 7 eV below Fermi level
trapped sheet 1e+12 per cm2 at mid-film: field drop 0.335 MV/cm
  its factor 0.0278
hop to a trap at half the action: gain exp(S) 1.7e+10
share of action within 3 angstrom of metal 4.82 percent
rough breakdown field 7 MV/cm; fraction used 0.71
no test failed
```
